# Soft Photon Emission from a Scattered Charge and Its Classical Limit: a program that tests the result

```python
"""Soft-photon emission by a scattered charge.
Result under test: for photon frequency w -> 0 the emission amplitude is
(Q/c) A0 (eps.J) times the amplitude without photon, for every spin, where
J = p'/(p'.k) - p/(p.k), and the spectrum is
w dN/dw = (2 Q^2/(pi c)) (zeta coth zeta - 1), cosh zeta = p.p'/(m c)^2,
equal to the classical energy spectrum dI/dw of a kicked charge.
Symbols: p, p' momenta before and after, k photon momentum, eps polarization,
Q charge, A0 vector potential of one photon, zeta relative rapidity.
Atomic units (hbar = m = e = 1, Gaussian fields), metric (+,-,-,-).
"""
import numpy as np
from scipy import constants, integrate, interpolate, special

c = 1 / constants.fine_structure
HARTREE = constants.value("Hartree energy in eV")
BOHR = constants.value("Bohr radius") * 1e10
Q = -1.0
metric = np.diag([1.0, -1.0, -1.0, -1.0])


def dot(a, b):
    return a @ metric @ b


# ---------- kinematics: incoming along z, outgoing along x ----------
kinetic_eV = 1.0e5
energy = c**2 + kinetic_eV / HARTREE
x_axis, z_axis = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])


def momentum(total_energy, direction):
    size = np.sqrt((total_energy / c)**2 - c**2)
    return np.concatenate(([total_energy / c], size * direction))


def photon(omega, direction):
    return omega / c * np.concatenate(([1.0], direction))


def polarizations(direction):
    helper = np.eye(3)[np.argmin(abs(direction))]
    e1 = np.cross(direction, helper)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(direction, e1)
    return [np.concatenate(([0.0], e)) for e in (e1, e2)]


p_in = momentum(energy, z_axis)
p_el = momentum(energy, x_axis)
gamma = energy / c**2
beta = np.sqrt(1 - 1 / gamma**2)


def soft_current(p_out, p_start, k):
    return p_out / dot(p_out, k) - p_start / dot(p_start, k)


# ---------- wave operators, vertices and states for three spins ----------
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
dirac = [np.kron(np.diag([1, -1]), np.eye(2)).astype(complex)]
dirac += [np.kron(np.array([[0, 1], [-1, 0]]), s) for s in pauli]


def slash(a):
    low = metric @ a
    return sum(low[i] * dirac[i] for i in range(4))


def wave_operator(spin, p):
    if spin == "0":
        return np.array([[dot(p, p) - c**2]])
    if spin == "1/2":
        return slash(p) - c * np.eye(4)
    low = metric @ p
    return -(dot(p, p) - c**2) * metric + np.outer(low, low)


def photon_vertex(spin, p_out, p_start, e):
    """Term linear in the photon field; spin 1 has an added magnetic term."""
    if spin == "0":
        return np.array([[-dot(p_out + p_start, e)]])
    if spin == "1/2":
        return -slash(e)
    a, b, f = metric @ p_out, metric @ p_start, metric @ e
    q = b - a
    minimal = (dot(p_out + p_start, e) * metric
               - np.outer(b, f) - np.outer(f, a))
    return minimal + np.outer(q, f) - np.outer(f, q)


def potential_vertex(spin, p_out, p_start):
    """Static electric potential for spins 0, 1/2; scalar one for spin 1."""
    if spin == "0":
        return np.array([[-(p_out + p_start)[0]]])
    if spin == "1/2":
        return -dirac[0]
    return metric


def states(spin, p):
    """Columns are the spin states; second item is the conjugate rows."""
    if spin == "0":
        one = np.eye(1)
        return one, one
    if spin == "1/2":
        u = (slash(p) + c * np.eye(4))[:, :2] / np.sqrt(p[0] + c)
        return u, u.conj().T @ dirac[0]
    v = p[1:]
    w = np.vstack((v / c, np.eye(3) + np.outer(v, v) / (c * (p[0] + c))))
    return w, w.T


def amplitude_without(spin, p_out, p_start):
    return (states(spin, p_out)[1] @ potential_vertex(spin, p_out, p_start)
            @ states(spin, p_start)[0])


def amplitude_with(spin, p_out, p_start, k, e):
    late, early = p_out + k, p_start - k
    total = -(photon_vertex(spin, p_out, late, e)
              @ np.linalg.inv(wave_operator(spin, late))
              @ potential_vertex(spin, late, p_start))
    total = total - (potential_vertex(spin, p_out, early)
                     @ np.linalg.inv(wave_operator(spin, early))
                     @ photon_vertex(spin, early, p_start, e))
    if spin == "0":
        total = total + 2 * e[0]      # two-field contact term
    return states(spin, p_out)[1] @ total @ states(spin, p_start)[0]


# ---------- soft factor, gauge invariance and forward current ----------
n_test = np.array([1.0, 2.0, 2.0]) / 3
e_test = x_axis - (x_axis @ n_test) * n_test
e_test = np.concatenate(([0.0], e_test / np.linalg.norm(e_test)))
photon_list = [10.0, 100.0, 1000.0]
deviation = {}
for spin in ("0", "1/2", "1"):
    for component in np.eye(4):
        ket, bra = states(spin, p_in)
        forward = bra @ photon_vertex(spin, p_in, p_in, component) @ ket
        expected = -2 * dot(p_in, component) * np.eye(len(forward))
        assert np.allclose(forward, expected, atol=1e-9 * c)
    base = amplitude_without(spin, p_el, p_in)
    row = []
    for w_eV in photon_list:
        w = w_eV / HARTREE
        k = photon(w, n_test)
        p_out = momentum(energy - w, x_axis)
        full = amplitude_with(spin, p_out, p_in, k, e_test)
        soft = dot(soft_current(p_el, p_in, k), e_test) * base
        row.append(np.linalg.norm(full - soft) / np.linalg.norm(soft))
    gauge = amplitude_with(spin, p_out, p_in, k, k)
    assert np.linalg.norm(gauge) < 1e-8 * np.linalg.norm(base)
    assert row[0] < 5 * photon_list[0] / kinetic_eV
    assert abs(row[1] / row[0] / 10 - 1) < 0.03
    deviation[spin] = row

# ---------- angular integration of the soft spectrum ----------
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(16)
directions, solid = [], []
for u, weight in zip(cos_nodes, cos_weights):
    for phi in 2 * np.pi * (np.arange(16) + 0.5) / 16:
        s = np.sqrt(1 - u * u)
        directions.append([s * np.cos(phi), s * np.sin(phi), u])
        solid.append(weight * 2 * np.pi / 16)
directions, solid = np.array(directions), np.array(solid)


def soft_density(p_out, p_start, n):
    """w dN/(dw dOmega) from the explicit sum over two polarizations."""
    k = photon(1.0, n)
    J = soft_current(p_out, p_start, k)
    total = sum(dot(J, e)**2 for e in polarizations(n))
    assert abs(total + dot(J, J)) < 1e-8 * (abs(total) + J @ J)
    return Q**2 / (4 * np.pi**2 * c**3) * total


cosh_zeta = dot(p_in, p_el) / c**2
zeta = np.arccosh(cosh_zeta)
coefficient = 2 * Q**2 / (np.pi * c) * (zeta / np.tanh(zeta) - 1)
soft_map = np.array([soft_density(p_el, p_in, n) for n in directions])
coefficient_quadrature = solid @ soft_map
assert abs(coefficient_quadrature / coefficient - 1) < 1e-6

slow_energy = c**2 + 10.0 / HARTREE
slow_in = momentum(slow_energy, z_axis)
slow_out = momentum(slow_energy, x_axis)
slow_sum = solid @ [soft_density(slow_out, slow_in, n) for n in directions]
slow_dv2 = np.sum((slow_out - slow_in)[1:]**2) * (c**2 / slow_energy)**2
assert abs(slow_sum / (2 * Q**2 * slow_dv2 / (3 * np.pi * c**3)) - 1) < 1e-3
low_speed_value = 2 * Q**2 * 2 * beta**2 / (3 * np.pi * c)


# ---------- full Dirac emission rate, built from photon modes ----------
def dirac_rate(w):
    p_out = momentum(energy - w, x_axis)
    base = np.linalg.norm(amplitude_without("1/2", p_el, p_in))**2
    mode_density = w**2 / (2 * np.pi * c)**3       # per volume, dw, dOmega
    field_squared = 2 * np.pi * c**2 / w           # A0^2 times volume
    flux = np.linalg.norm(p_out[1:]) / np.linalg.norm(p_el[1:])
    total = 0.0
    for n, weight in zip(directions, solid):
        k = photon(w, n)
        for e in polarizations(n):
            m = amplitude_with("1/2", p_out, p_in, k, e)
            total += weight * np.linalg.norm(m)**2
    return w * mode_density * field_squared * (Q / c)**2 * flux * total / base


rate_list = [10.0, 100.0, 1000.0, 10000.0]
rates = [dirac_rate(w / HARTREE) for w in rate_list]
for w_eV, rate in zip(rate_list[:3], rates[:3]):
    assert abs(rate / coefficient - 1) < 5 * w_eV / kinetic_eV

# ---------- classical charge on a smooth turning orbit ----------
# time in units of tau; turning rate is a Gaussian exp(-(t/tau)^2)
time = np.linspace(-6, 6, 481)
step = time[1] - time[0]
turn = np.pi / 4 * (1 + special.erf(time))
turn_rate = np.sqrt(np.pi) / 2 * np.exp(-time**2)
zero = np.zeros_like(time)
velocity = beta * np.column_stack((np.sin(turn), zero, np.cos(turn)))
acceleration = (beta * turn_rate[:, None]
                * np.column_stack((np.cos(turn), zero, -np.sin(turn))))
position = interpolate.CubicSpline(time, velocity).antiderivative()(time)


def radiation_amplitude(n, w_tau):
    shrink = 1 - velocity @ n
    source = np.cross(n, np.cross(n - velocity, acceleration))
    source = source / shrink[:, None]**2
    phase = np.exp(1j * np.outer(w_tau, time - position @ n))
    return step * phase @ source


def classical_map(w_tau):
    """dI/(dw dOmega) for every direction and every value of w tau."""
    return np.array([Q**2 / (4 * np.pi**2 * c) * np.sum(
        abs(radiation_amplitude(n, w_tau))**2, axis=1) for n in directions])


# normalization: all frequencies and angles against the Lienard power
nodes, weights = np.polynomial.legendre.leggauss(60)
w_all, weight_all = 12.5 * (nodes + 1), 12.5 * weights
energy_spectral = solid @ classical_map(w_all) @ weight_all
energy_lienard = (2 * Q**2 / (3 * c) * gamma**4
                  * step * np.sum(acceleration**2))
assert abs(energy_spectral / energy_lienard - 1) < 1e-4

# velocity form, with damped straight ends, equals acceleration form
w_tau = 1.0
phase = np.exp(1j * w_tau * (time - position @ n_test))
across = np.cross(n_test, np.cross(n_test, velocity))
inner = -1j * w_tau * integrate.simpson(across * phase[:, None],
                                        x=time, axis=0)
ends = across / (1 - velocity @ n_test)[:, None] * phase[:, None]
velocity_form = inner + ends[-1] - ends[0]
acceleration_form = radiation_amplitude(n_test, np.array([w_tau]))[0]
assert np.allclose(velocity_form, acceleration_form, atol=1e-6)

# sudden limit, direction by direction, against the quantum soft factor
sudden = classical_map(np.array([1e-3]))[:, 0]
assert np.max(abs(sudden - soft_map)) < 1e-5 * np.max(soft_map)

# kick with v tau = 1 angstrom
kick_length = 1.0
tau = kick_length / BOHR / (beta * c)
kick_list = np.array([1.0, 10.0, 100.0, 1000.0, 3000.0])
kick_ratio = solid @ classical_map(kick_list / HARTREE * tau) / coefficient
assert abs((1 - kick_ratio[2]) / (1 - kick_ratio[1]) / 100 - 1) < 0.05

# ---------- photon number between two frequencies ----------
low_eV, high_eV = 1.0, 100.0
log_range = np.log(high_eV / low_eV)
number = coefficient * log_range
nodes, weights = np.polynomial.legendre.leggauss(12)
window = low_eV * np.exp(log_range * (nodes + 1) / 2)
number_kick = (solid @ classical_map(window / HARTREE * tau)
               @ weights * log_range / 2)
assert abs(number_kick / number - 1) < 0.01
radiated_eV = coefficient * (high_eV - low_eV)

# ---------- output ----------
print(f"speed of light c = {c:.6f} atomic units")
print(f"electron rest energy = {c**2 * HARTREE:.1f} eV")
print(f"kinetic energy = {kinetic_eV:.0f} eV, turned through 90 degrees")
print(f"gamma = {gamma:.6f}, v/c = {beta:.6f} (no unit)")
print(f"p.p'/(m c)^2 = cosh zeta = {cosh_zeta:.6f} (no unit)")
print(f"zeta = {zeta:.6f}, zeta coth zeta - 1 "
      f"= {zeta / np.tanh(zeta) - 1:.6f} (no unit)")
print(f"w dN/dw, closed formula = {coefficient:.6e} (no unit)")
print(f"w dN/dw, angular quadrature = {coefficient_quadrature:.6e} (no unit)")
print(f"w dN/dw, low-speed formula = {low_speed_value:.6e} (no unit)")
print(f"w dN/(dw dOmega) along (1,2,2)/3 = "
      f"{soft_density(p_el, p_in, n_test):.6e} per steradian")
print("Relative deviation of full amplitude from soft factor (no unit):")
for spin, row in deviation.items():
    for w_eV, value in zip(photon_list, row):
        print(f"  spin {spin}, photon {w_eV:.0f} eV: {value:.3e}")
print("Full Dirac w dN/dw divided by soft value (no unit):")
for w_eV, rate in zip(rate_list, rates):
    print(f"  photon {w_eV:.0f} eV: {rate / coefficient:.6f}")
print(f"Smooth kick: v tau = {kick_length:.1f} angstrom")
print(f"  photon energy at w tau = 1: {HARTREE / tau:.2f} eV")
print("Classical dI/dw divided by sudden value (no unit):")
for w_eV, value in zip(kick_list, kick_ratio):
    print(f"  photon {w_eV:.0f} eV: {value:.6f}")
print(f"Spectral energy / Lienard energy = "
      f"{energy_spectral / energy_lienard:.8f} (no unit)")
for w_eV in (low_eV, high_eV):
    print(f"v/w at {w_eV:.0f} eV = "
          f"{beta * c * HARTREE / w_eV * BOHR:.3f} angstrom")
print(f"photon window = {low_eV:.0f} to {high_eV:.0f} eV, "
      f"logarithm = {log_range:.6f}")
print(f"mean photon number, sudden kick = {number:.6e} (no unit)")
print(f"mean photon number, smooth kick = {number_kick:.6e} (no unit)")
print(f"mean radiated energy in window = {radiated_eV:.6f} eV "
      f"= {radiated_eV / HARTREE:.6e} hartree")
print("ALL CHECKS PASSED")
```

Output:

```
speed of light c = 137.035999 atomic units
electron rest energy = 510999.0 eV
kinetic energy = 100000 eV, turned through 90 degrees
gamma = 1.195695, v/c = 0.548221 (no unit)
p.p'/(m c)^2 = cosh zeta = 1.429687 (no unit)
zeta = 0.896681, zeta coth zeta - 1 = 0.254664 (no unit)
w dN/dw, closed formula = 1.183078e-03 (no unit)
w dN/dw, angular quadrature = 1.183078e-03 (no unit)
w dN/dw, low-speed formula = 9.308191e-04 (no unit)
w dN/(dw dOmega) along (1,2,2)/3 = 1.982048e-04 per steradian
Relative deviation of full amplitude from soft factor (no unit):
  spin 0, photon 10 eV: 3.924e-05
  spin 0, photon 100 eV: 3.925e-04
  spin 0, photon 1000 eV: 3.937e-03
  spin 1/2, photon 10 eV: 3.461e-05
  spin 1/2, photon 100 eV: 3.463e-04
  spin 1/2, photon 1000 eV: 3.475e-03
  spin 1, photon 10 eV: 4.667e-05
  spin 1, photon 100 eV: 4.668e-04
  spin 1, photon 1000 eV: 4.672e-03
Full Dirac w dN/dw divided by soft value (no unit):
  photon 10 eV: 0.999887
  photon 100 eV: 0.998873
  photon 1000 eV: 0.988750
  photon 10000 eV: 0.889059
Smooth kick: v tau = 1.0 angstrom
  photon energy at w tau = 1: 1081.79 eV
Classical dI/dw divided by sudden value (no unit):
  photon 1 eV: 1.000000
  photon 10 eV: 0.999975
  photon 100 eV: 0.997546
  photon 1000 eV: 0.807634
  photon 3000 eV: 0.349132
Spectral energy / Lienard energy = 1.00000018 (no unit)
v/w at 1 eV = 1081.788 angstrom
v/w at 100 eV = 10.818 angstrom
photon window = 1 to 100 eV, logarithm = 4.605170
mean photon number, sudden kick = 5.448275e-03 (no unit)
mean photon number, smooth kick = 5.446822e-03 (no unit)
mean radiated energy in window = 0.117125 eV = 4.304254e-03 hartree
ALL CHECKS PASSED
```
